# Coupling strength from cyclotron linewidths in Al

**Task.** From the resonance field and the widths below, infer the coupling $\lambda$, the band cyclotron mass $m_b$ and the impurity rate $\Gamma_0$, each with its error.

## Data

The readings were made for the exercise and rounded as data are. The frequency is $\nu$ = 24 GHz, taken without error. The resonance field is $B_r$ = 1.278 ± 0.004 T. Each width $W$ has a standard error $\sigma_W$ = 0.0008 T, and all errors are independent.

| $T$ (K) | $W$ (T) |
|---|---|
| 5 | 0.0329 |
| 6 | 0.0463 |
| 7 | 0.0684 |
| 8 | 0.0945 |
| 9 | 0.1309 |

$W$ is read from the wings: for a line $L(B)$ of unit area, $W=\pi (B-B_r)^2L(B)$ far from $B_r$.

## Model and conventions

- $\varepsilon$ is measured from the Fermi level, $e>0$, and $\Gamma=-2\,\mathrm{Im}\,\Sigma/\hbar$ is the bare rate, not divided by $1+\lambda$.
- Isotropic coupling: $\alpha^2F(\Omega)=\lambda(\Omega/\omega_D)^2$ up to $\omega_D$, zero above. Then $2\int d\Omega\,\alpha^2F/\Omega=\lambda$, and $\mathrm{Re}\,\Sigma=-\lambda\varepsilon$ for $|\varepsilon|,k_BT\ll\hbar\omega_D$.
- The cut-off is assumed to be $\omega_D=k_B\Theta/\hbar$, with the Debye temperature $\Theta$ = 428 K (compiled value, Wikipedia).
- Every collision removes the electron from resonance. Impurities add a constant $\Gamma_0$.
- The limit $h\nu\ll k_BT$ is taken; in the data $h\nu/k_BT$ is at most 0.23.

## From rate to linewidth

With $\omega=2\pi\nu$, electrons at $\varepsilon$ contribute to the absorption

$$\mathrm{Re}\,\frac{1}{\Gamma(\varepsilon)-i[\omega(1+\lambda)-eB/m_b]} .$$

This is a Lorentzian in $B$ with centre and half-width at half maximum

$$B_r=\frac{m_b(1+\lambda)\omega}{e},\qquad w(\varepsilon)=\frac{m_b\Gamma(\varepsilon)}{e}.$$

The line is the average of these Lorentzians with weight $-\partial f/\partial\varepsilon$. A unit-area Lorentzian has the wing $w/[\pi(B-B_r)^2]$, so $W=m_b\langle\Gamma\rangle/e$.

## The thermal average

The phonon part of the rate is

$$\Gamma_{ph}(\varepsilon)=2\pi\int d\Omega\,\alpha^2F\,[2n(\Omega)+f(\hbar\Omega+\varepsilon)+f(\hbar\Omega-\varepsilon)].$$

Put $x=\hbar\Omega/k_BT$ and $u=\varepsilon/k_BT$.

**At the Fermi level** the bracket is $2/\sinh x$. For $k_BT\ll\hbar\omega_D$ the upper limit goes to infinity, and $\int_0^\infty x^2dx/\sinh x=\tfrac72\zeta(3)$ gives

$$\Gamma_{ph}(0)=14\pi\zeta(3)\,\lambda\,\frac{k_BT^3}{\hbar\Theta^2}.$$

**Averaged**, the two $f$ terms are equal, because $-f'(u)$ is even. Start from

$$J(x)=\int du\,f(u)[1-f(u+x)]=\frac{x}{1-e^{-x}} .$$

Differentiation gives $\int du\,(-f'(u))f(u+x)=1-J'(x)$. The averaged bracket is therefore

$$2n+2(1-J')=\frac{x}{2\sinh^2(x/2)} .$$

With $\int_0^\infty x^3dx/[2\sinh^2(x/2)]=12\zeta(3)$,

$$\langle\Gamma_{ph}\rangle=24\pi\zeta(3)\,\lambda\,\frac{k_BT^3}{\hbar\Theta^2}=\frac{12}{7}\,\Gamma_{ph}(0).$$

## Inversion

The widths obey $W=W_0+bT^3$, with $W_0=m_b\Gamma_0/e$. Define

$$\kappa=\frac{h\nu\,\Theta^2}{24\pi\zeta(3)k_B},\qquad\text{so that}\qquad \kappa b=\frac{m_b\lambda\omega}{e}.$$

Subtracting from $B_r$ leaves $D=B_r-\kappa b=m_b\omega/e$, the resonance field of the bare band mass. Hence

$$\lambda=\frac{\kappa b}{D},\qquad m_b=\frac{eD}{\omega},\qquad \Gamma_0=\frac{\omega W_0}{D}.$$

## Errors

Let $t_i=T_i^3$, with mean $\bar t$, and $S=\sum_i(t_i-\bar t)^2$. An unweighted least-squares line through the five points has

$$\sigma_b^2=\frac{\sigma_W^2}{S},\quad \sigma_{W_0}^2=\sigma_W^2\Big(\frac15+\frac{\bar t^2}{S}\Big),\quad \mathrm{cov}(W_0,b)=-\bar t\,\sigma_b^2 .$$

To first order in the errors, at fixed $\Theta$,

$$\frac{\sigma_\lambda}{\lambda}=(1+\lambda)\sqrt{\frac{\sigma_b^2}{b^2}+\frac{\sigma_B^2}{B_r^2}},\qquad \frac{\sigma_{m}}{m_b}=\frac{\sqrt{\sigma_B^2+\kappa^2\sigma_b^2}}{D},$$

$$\sigma_{\Gamma_0}^2=\frac{\omega^2}{D^2}\Big[\sigma_{W_0}^2+\frac{W_0^2}{D^2}(\sigma_B^2+\kappa^2\sigma_b^2)-\frac{2\kappa W_0}{D}\,\bar t\,\sigma_b^2\Big].$$

The factor $1+\lambda$ amplifies the relative data error in $\lambda$. Since $\kappa\propto\Theta^2$, a small relative change in $\Theta$ changes $\lambda$ by $2(1+\lambda)$ = 2.84 times that relative amount.

## Result

The fit gives $b$ = 1.63 × 10⁻⁴ T/K³ with $\sigma_b$ = 1.7 × 10⁻⁶ T/K³, and $W_0$ = 0.0120 ± 0.0007 T. Its $\chi^2$ is 3.3 for three degrees of freedom. With $D$ = 0.900 T, the model parameters are

| parameter | value | standard error |
|---|---|---|
| $\lambda$ | 0.421 | 0.006 |
| $m_b/m_e$ | 1.049 | 0.006 |
| $\Gamma_0$ (ns⁻¹) | 2.01 | 0.12 |

Had $W$ been equated with the Fermi-level rate, $\kappa$ would be larger by 12/7 and the same data would give $\lambda$ = 1.03, more than twice the value in the table.